# Meyer-Neldel prefactor from phonon pooling: rate, range and limits: test program

```python
"""
Meyer-Neldel prefactor from the entropy of pooling phonons.
N equal harmonic modes (quantum w) exchange quanta with a bath at T, with
damping rate gamma. A site switches when the pool first holds m quanta.
Result under test, for rare events:
  k = gamma N C(N+m-1,N) x^m (1-x)^(N-1) (1-rho),
  x = exp(-w/kT), rho = x (1+N/(m-1)),
and the local Meyer-Neldel energy E_MN = w / ln(1+N/m).
Energies are in meV above the zero-point level, rates in 1/s.
"""
import itertools
from math import comb, exp, log, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import betainc

KB = const.k / const.e * 1000.0          # meV/K
HBAR = const.hbar / const.e * 1000.0     # meV s
W = 60.0                                 # phonon quantum, meV
GAMMA = 1.0e12                           # damping rate, 1/s
N = 18                                   # pooling modes
QUANTA = [20, 22, 24, 25, 26, 28, 30]    # thresholds in quanta
M = 25                                   # middle threshold
T0 = 350.0                               # reference temperature, K
TEMPS = np.linspace(300.0, 400.0, 5)


def occupation(T):
    return 1.0 / np.expm1(W / (KB * T))


def exact_rate(modes, m, T):
    """Inverse mean first-passage time from 0 to m quanta."""
    nbar = occupation(T)
    step_time, total = 0.0, 0.0
    for j in range(m):
        up = GAMMA * nbar * (j + modes)
        down = GAMMA * (nbar + 1.0) * j
        step_time = (1.0 + down * step_time) / up
        total += step_time
    return 1.0 / total


def return_ratio(modes, m, T):
    return exp(-W / (KB * T)) * (1.0 + modes / (m - 1))


def formula_rate(modes, m, T):
    x = exp(-W / (KB * T))
    return (GAMMA * modes * comb(modes + m - 1, modes) * x**m
            * (1 - x)**(modes - 1) * (1 - return_ratio(modes, m, T)))


def local_arrhenius(modes, m, T):
    """Apparent energy and log prefactor by numerical differentiation."""
    beta, rel = 1.0 / (KB * T), 1.0e-4
    high = exact_rate(modes, m, 1.0 / (KB * beta * (1 + rel)))
    low = exact_rate(modes, m, 1.0 / (KB * beta * (1 - rel)))
    energy = -(log(high) - log(low)) / (2 * rel * beta)
    return energy, log(exact_rate(modes, m, T)) + beta * energy


def meyer_neldel_fit(rate_function):
    """Arrhenius fit for each threshold, then ln(prefactor) against energy."""
    beta = 1.0 / (KB * TEMPS)
    energies, logs = [], []
    for m in QUANTA:
        slope, intercept = np.polyfit(
            beta, [log(rate_function(m, T)) for T in TEMPS], 1)
        energies.append(-slope)
        logs.append(intercept)
    energies, logs = np.array(energies), np.array(logs)
    line = np.polyfit(energies, logs, 1)
    rms = sqrt(np.mean((np.polyval(line, energies) - logs)**2))
    return 1.0 / line[0], energies, logs, rms


def mn_energy(modes, m):
    return W / log(1.0 + modes / m)


# Microstates: counting, and lumping of three separate modes into one total
for n in range(7):
    count = sum(1 for s in itertools.product(range(n + 1), repeat=4)
                if sum(s) == n)
    assert count == comb(4 + n - 1, n)
small_modes, small_m = 3, 5
states = [s for s in itertools.product(range(small_m), repeat=small_modes)
          if sum(s) < small_m]
index = {s: i for i, s in enumerate(states)}
generator = np.zeros((len(states), len(states)))
nb = occupation(T0)
for s, i in index.items():
    for mode in range(small_modes):
        for change, rate in ((1, nb * (s[mode] + 1)), (-1, (nb + 1) * s[mode])):
            if rate == 0.0:
                continue
            generator[i, i] -= rate
            target = list(s)
            target[mode] += change
            if tuple(target) in index:
                generator[i, index[tuple(target)]] += rate
times = np.linalg.solve(generator, -np.ones(len(states)))
micro_rate = GAMMA / times[index[(0,) * small_modes]]
assert abs(micro_rate / exact_rate(small_modes, small_m, T0) - 1) < 1e-8

# Rate formula against first-passage recursion over the whole example range
worst = max(abs(formula_rate(N, m, T) / exact_rate(N, m, T) - 1)
            for m in QUANTA for T in TEMPS)
assert worst < 0.02      # neglected drift of the geometric ratio

# One more quantum of threshold
kT0 = KB * T0
step_exact = exact_rate(N, M + 1, T0) / exact_rate(N, M, T0)
step_formula = exp(-W * (1 / kT0 - 1 / mn_energy(N, M)))
assert abs(step_exact / step_formula - 1) < 0.02

# Isokinetic temperature: mean pool energy equals the threshold
T_star = brentq(lambda T: N * occupation(T) - M, 200.0, 10000.0)
assert abs(KB * T_star / mn_energy(N, M) - 1) < 1e-8

# Apparent Arrhenius quantities
x0, rho0 = exp(-W / kT0), return_ratio(N, M, T0)
Ea_formula = W * (M - (N - 1) * nb - rho0 / (1 - rho0))
Ea_exact, lnA_exact = local_arrhenius(N, M, T0)
lnA_formula = log(formula_rate(N, M, T0)) + Ea_formula / kT0
assert abs(Ea_formula / Ea_exact - 1) < 0.005
assert abs(lnA_formula - lnA_exact) < 0.1

# Fits of simulated data: pooled modes, one mode, slow gate
E_fit, Ea_list, lnA_list, rms = meyer_neldel_fit(
    lambda m, T: exact_rate(N, m, T))
assert mn_energy(N, QUANTA[0]) < E_fit < mn_energy(N, QUANTA[-1])
assert abs(E_fit / mn_energy(N, M) - 1) < 0.06
E_fit_one = meyer_neldel_fit(lambda m, T: exact_rate(1, m, T))[0]
assert abs(E_fit_one / mn_energy(1, M) - 1) < 0.10
tail_sum = sum(comb(N + n - 1, n) * x0**n * (1 - x0)**N
               for n in range(M, M + 200))
assert abs(tail_sum / betainc(M, N, x0) - 1) < 1e-8
E_fit_slow = meyer_neldel_fit(
    lambda m, T: betainc(m, N, exp(-W / (KB * T))))[0]
E_slow_formula = W / log((N + M) / (M + 1))
assert abs(E_fit_slow / E_slow_formula - 1) < 0.10

# Extrapolated lines nearly meet, true rates do not
T_iso = E_fit / KB
ratio_lines = exp(lnA_list[0] - lnA_list[-1]
                  - (Ea_list[0] - Ea_list[-1]) / E_fit)
ratio_true = exact_rate(N, QUANTA[0], T_iso) / exact_rate(N, QUANTA[-1], T_iso)
assert abs(log(ratio_lines)) < 0.3 and ratio_true > 1.3

# Pool that grows in proportion to the threshold
c = 0.75
h_c = (1 + c) * log(1 + c) - c * log(c)
s_T = (1 + nb) * log(1 + nb) - nb * log(nb)
E_grow = W * (1 - c * nb) / (h_c - c * s_T)
Ea1, lnA1 = local_arrhenius(75, 100, T0)
Ea2, lnA2 = local_arrhenius(90, 120, T0)
E_grow_exact = (Ea2 - Ea1) / (lnA2 - lnA1)
assert abs(E_grow_exact / E_grow - 1) < 0.02


# Neglected effects: unequal frequencies and anharmonic levels
def pool_temperature_energy(level_sets, energy):
    """kT in meV at which the pool has the given mean energy."""
    def excess(kT):
        total = 0.0
        for levels in level_sets:
            weight = np.exp(-levels / kT)
            total += (levels * weight).sum() / weight.sum()
        return total - energy
    return brentq(excess, 20.0, 250.0)


E_mid = M * W
unit = 5.0
freq_units = np.round(np.linspace(6, 18, N)).astype(int)
E_spread = pool_temperature_energy(
    [unit * f * np.arange(400) for f in freq_units], E_mid)
top = int(E_mid / unit) + 20
ways = [1] + [0] * top
for f in freq_units:
    for e in range(int(f), top + 1):
        ways[e] += ways[e - int(f)]
centre, half = int(E_mid / unit), 12
slope = (log((centre + half) * ways[centre + half])
         - log((centre - half) * ways[centre - half])) / (2 * half * unit)
assert abs(slope * E_spread - 1) < 0.03   # saddle-point error at N = 18
chi = 0.01
v = np.arange(41)
E_anh = pool_temperature_energy([W * (v - chi * v * (v + 1))] * N, E_mid)

field, charge, half_hop = 0.5, 2, 0.15    # MV/cm, e, nm
lowering = charge * half_hop * field * 0.1 * 1000.0   # meV
field_factor = exp(lowering * (1 / kT0 - 1 / mn_energy(N, M)))
T_cross = W / (2 * pi * KB)
wigner = 1 + (W / kT0)**2 / 24
heating = exact_rate(N, M, T0 + 10) / exact_rate(N, M, T0)

print(f"phonon quantum w = {W:.0f} meV; pooling modes N = {N}")
print(f"damping rate gamma = {GAMMA:.1e} 1/s")
print(f"phonon linewidth hbar*gamma = {HBAR * GAMMA:.2f} meV")
print(f"fit temperatures = {TEMPS[0]:.0f} to {TEMPS[-1]:.0f} K, {len(TEMPS)} points")
print(f"middle threshold: m = {M}, E = {E_mid / 1000:.2f} eV")
print(f"reference temperature = {T0:.0f} K, kT = {kT0:.2f} meV")
print(f"x = {x0:.4f}; mean quanta per mode = {nb:.4f}")
print(f"mean quanta in pool = {N * nb:.2f}")
print(f"assemblies W(m) = {comb(N + M - 1, M):.3e}")
print(f"return ratio rho = {rho0:.4f}")
print(f"rate, formula = {formula_rate(N, M, T0):.3e} 1/s")
print(f"rate, first passage = {exact_rate(N, M, T0):.3e} 1/s")
print(f"rate with one mode only = {exact_rate(1, M, T0):.3e} 1/s")
print(f"largest error of rate formula in range = {100 * worst:.2f} %")
print(f"rate ratio for one more quantum, first passage = {step_exact:.4f}")
print(f"rate ratio for one more quantum, formula = {step_formula:.4f}")
print(f"apparent energy at 350 K, formula = {Ea_formula / 1000:.4f} eV")
print(f"apparent energy at 350 K, first passage = {Ea_exact / 1000:.4f} eV")
print(f"ln(A s) at 350 K, formula = {lnA_formula:.3f}")
print(f"ln(A s) at 350 K, first passage = {lnA_exact:.3f}")
print("Arrhenius fits: E (eV), E_a (eV), A (1/s), rate at 350 K (1/s)")
for m, Ea, lnA in zip(QUANTA, Ea_list, lnA_list):
    print(f"  {m * W / 1000:.2f}  {Ea / 1000:.3f}  {exp(lnA):.2e}"
          f"  {exact_rate(N, m, T0):.2e}")
for m in (QUANTA[0], M, QUANTA[-1]):
    print(f"local E_MN at E = {m * W / 1000:.2f} eV: {mn_energy(N, m):.1f} meV")
print(f"E_MN from fits = {E_fit:.1f} meV; rms residual in ln A = {rms:.3f}")
print(f"T* for middle threshold = {T_star:.0f} K")
print(f"isokinetic temperature from fits = {T_iso:.0f} K")
print(f"rate ratio 1.2/1.8 eV there, extrapolated lines = {ratio_lines:.2f}")
print(f"rate ratio 1.2/1.8 eV there, first passage = {ratio_true:.2f}")
print(f"one mode: E_MN formula = {mn_energy(1, M):.0f} meV, fit = {E_fit_one:.0f} meV")
print(f"slow gate: E_MN formula = {E_slow_formula:.1f} meV, fit = {E_fit_slow:.1f} meV")
print(f"growing pool c = {c}: h(c) = {h_c:.4f}, s(350 K) = {s_T:.4f}")
print(f"growing pool: E_MN formula = {E_grow:.1f} meV, exact = {E_grow_exact:.1f} meV")
print(f"modes spread over {unit * freq_units[0]:.0f}-{unit * freq_units[-1]:.0f} meV:"
      f" E_MN = {E_spread:.1f} meV, state count = {1 / slope:.1f} meV")
print(f"anharmonicity {chi}: E_MN = {E_anh:.1f} meV")
print(f"field {field} MV/cm, charge {charge} e, half hop {half_hop} nm")
print(f"field lowering = {lowering:.1f} meV, rate factor interpolated between whole-quantum thresholds = {field_factor:.2f}")
print(f"tunnelling crossover = {T_cross:.0f} K, Wigner factor at 350 K = {wigner:.2f}")
print(f"rate factor for 10 K self-heating = {heating:.2f}")
print("OK")
```

It prints:

```
phonon quantum w = 60 meV; pooling modes N = 18
damping rate gamma = 1.0e+12 1/s
phonon linewidth hbar*gamma = 0.66 meV
fit temperatures = 300 to 400 K, 5 points
middle threshold: m = 25, E = 1.50 eV
reference temperature = 350 K, kT = 30.16 meV
x = 0.1368; mean quanta per mode = 0.1585
mean quanta in pool = 2.85
assemblies W(m) = 2.547e+11
return ratio rho = 0.2394
rate, formula = 1.000e+02 1/s
rate, first passage = 9.982e+01 1/s
rate with one mode only = 5.396e-09 1/s
largest error of rate formula in range = 0.84 %
rate ratio for one more quantum, first passage = 0.2366
rate ratio for one more quantum, formula = 0.2353
apparent energy at 350 K, formula = 1.3195 eV
apparent energy at 350 K, first passage = 1.3192 eV
ln(A s) at 350 K, formula = 48.354
ln(A s) at 350 K, first passage = 48.342
Arrhenius fits: E (eV), E_a (eV), A (1/s), rate at 350 K (1/s)
  1.20  1.022  4.77e+19  1.00e+05
  1.32  1.143  1.80e+20  6.74e+03
  1.44  1.264  6.17e+20  4.14e+02
  1.50  1.325  1.10e+21  9.98e+01
  1.56  1.385  1.94e+21  2.36e+01
  1.68  1.506  5.67e+21  1.26e+00
  1.80  1.627  1.56e+22  6.32e-02
local E_MN at E = 1.20 eV: 93.5 meV
local E_MN at E = 1.50 eV: 110.6 meV
local E_MN at E = 1.80 eV: 127.7 meV
E_MN from fits = 104.7 meV; rms residual in ln A = 0.098
T* for middle threshold = 1284 K
isokinetic temperature from fits = 1215 K
rate ratio 1.2/1.8 eV there, extrapolated lines = 0.99
rate ratio 1.2/1.8 eV there, first passage = 2.61
one mode: E_MN formula = 1530 meV, fit = 1449 meV
slow gate: E_MN formula = 119.3 meV, fit = 119.7 meV
growing pool c = 0.75: h(c) = 1.1951, s(350 K) = 0.4623
growing pool: E_MN formula = 62.3 meV, exact = 62.0 meV
modes spread over 30-90 meV: E_MN = 110.4 meV, state count = 108.7 meV
anharmonicity 0.01: E_MN = 105.8 meV
field 0.5 MV/cm, charge 2 e, half hop 0.15 nm
field lowering = 15.0 meV, rate factor interpolated between whole-quantum thresholds = 1.44
tunnelling crossover = 111 K, Wigner factor at 350 K = 1.16
rate factor for 10 K self-heating = 3.35
OK
```
